\section*{Debye--H\"uckel gap narrowing for nondegenerate carriers}

In a nondegenerate n-type semiconductor, screening by the electron gas lowers the free energy of an added electron--hole pair by
\begin{equation}
\Delta=\frac{e^2\kappa}{4\pi\varepsilon},\qquad \kappa^2=\frac{e^2 n}{\varepsilon k_BT}.
\label{eq:result}
\end{equation}
The problems below derive this narrowing, compare it with the Lanyon--Tuft field-energy value, and apply it to a 4H-SiC drift layer.

\textbf{Conventions and premises.} SI units are used, with $e>0$ and a scalar static permittivity $\varepsilon=\varepsilon_r\varepsilon_0$. The electrons are classical point charges of mean density $n$ at temperature $T$. The ionised donors form a fixed, uniform, neutralising background. Holes are so dilute that they do not contribute to the screening. The electron response is linear in the potential, and the average potential of the undisturbed gas is zero. The bare band edges $E_c$ and $E_v$ and the bare gap $E_g=E_c-E_v$ refer to carriers in the crystal without the electron gas.

\subsection*{Problem 1: the screened charge}

A point charge $q$ is held at the origin of the electron gas. Find the potential, and the part of it at the origin that is due to the electron gas.

\textbf{Solution.} In a potential $\phi$ the Boltzmann density is $n\exp(e\phi/k_BT)$, which to first order exceeds $n$ by $\delta n=ne\phi/k_BT$. The induced charge density is therefore
\begin{equation}
\rho=-e\,\delta n=-\varepsilon\kappa^2\phi .
\end{equation}
Away from the origin, Poisson's equation becomes $\nabla^2\phi=\kappa^2\phi$. The solution that decays at large $r$ and approaches the bare Coulomb potential at small $r$ is
\begin{equation}
\phi(r)=\frac{q}{4\pi\varepsilon r}\,e^{-\kappa r}.
\end{equation}
The induced charge integrates to $-q$, so the cloud compensates the added charge. Subtracting the bare potential and letting $r\to0$ gives the potential of the cloud at the charge:
\begin{equation}
\phi_{\rm ind}(0)=\lim_{r\to0}\frac{q\,(e^{-\kappa r}-1)}{4\pi\varepsilon r}=-\frac{q\kappa}{4\pi\varepsilon}.
\label{eq:ind}
\end{equation}

\subsection*{Problem 2: the field energy removed by screening}

Find the change in field energy when the bare field of $q=\pm e$ is replaced by the screened field.

\textbf{Solution.} The screened field is
\begin{equation}
E(r)=-\frac{d\phi}{dr}=\frac{q}{4\pi\varepsilon r^2}(1+\kappa r)e^{-\kappa r}.
\end{equation}
The energy density is $\varepsilon E^2/2$. Each field energy diverges at the point charge, but their difference converges. With $x=\kappa r$,
\begin{equation}
\Delta U=-\frac{e^2\kappa}{8\pi\varepsilon}\int_0^\infty\frac{1-(1+x)^2e^{-2x}}{x^2}\,dx .
\end{equation}
An antiderivative of the integrand is
\begin{equation}
G(x)=-\frac{1-e^{-2x}}{x}+\frac{e^{-2x}}{2}.
\end{equation}
It tends to $-3/2$ at $x\to0$ and to $0$ at $x\to\infty$, so the integral is $3/2$ and
\begin{equation}
\Delta U=-\frac{3e^2\kappa}{16\pi\varepsilon}.
\label{eq:field}
\end{equation}
The Lanyon--Tuft argument takes the magnitude of this energy, for one minority carrier, as the gap narrowing: $\Delta_{\rm LT}=3e^2\kappa/(16\pi\varepsilon)$.

\subsection*{Problem 3: from field energy to free energy}

Building the cloud also changes the entropy of the electrons. Find the reversible work of inserting the charge, measured from its bare self-energy.

\textbf{Solution.} At fixed chemical potential, the ideal-gas part of the grand potential per volume is, as a function of the local density $m$,
\begin{equation}
\omega(m)=k_BT\left[m\ln\frac{m}{n}-m\right].
\end{equation}
Its first derivative vanishes at $m=n$, and its second derivative there is $k_BT/n$. To second order, the cloud therefore costs
\begin{equation}
\Delta\Omega_{\rm id}=\int\frac{k_BT\,(\delta n)^2}{2n}\,d^3r
=\int_0^\infty\frac{\rho^2}{2\varepsilon\kappa^2}\,4\pi r^2\,dr
=\frac{e^2\kappa}{16\pi\varepsilon}.
\end{equation}
Adding the field energy \eqref{eq:field} gives the insertion work
\begin{equation}
-w=\Delta U+\Delta\Omega_{\rm id}=-\frac{e^2\kappa}{8\pi\varepsilon}.
\label{eq:w}
\end{equation}

A charging process confirms the factor. When the charge has reached $\lambda q$, the cloud potential at its position is $\lambda\phi_{\rm ind}(0)$. The work against this potential is
\begin{equation}
\int_0^1 q\,\lambda\,\phi_{\rm ind}(0)\,d\lambda=-\frac{q^2\kappa}{8\pi\varepsilon}.
\end{equation}
The result depends on $q^2$, so it is the same for an electron and a hole.

\subsection*{Problem 4: an electron that belongs to the gas}

The inserted charge above was distinguished from the gas. Show from the free energy of the whole gas that a majority electron is lowered by the same $w$.

\textbf{Solution.} Each electron has interaction energy $-e\phi_{\rm ind}(0)$ with its surroundings, where $q=-e$ in \eqref{eq:ind}. A factor $1/2$ prevents double counting, so the interaction energy per volume is
\begin{equation}
u=-\frac{n e^2\kappa}{8\pi\varepsilon}.
\end{equation}
Now scale all electron and background charges by $\lambda$ at fixed $n$ and $T$. Then $e^2\kappa$ scales as $\lambda^3$. The interaction is quadratic in $\lambda$, so the free energy per volume changes at the rate $2u(\lambda)/\lambda$. Integration gives
\begin{equation}
f=\int_0^1\frac{2u\lambda^3}{\lambda}\,d\lambda=-\frac{ne^2\kappa}{12\pi\varepsilon}.
\end{equation}
Since $\kappa\propto n^{1/2}$, $f$ varies as $n^{3/2}$, and
\begin{equation}
\frac{\partial f}{\partial n}=\frac32\,\frac{f}{n}=-\frac{e^2\kappa}{8\pi\varepsilon}=-w .
\end{equation}
The background added along with the electron sits at zero average potential, so this derivative is the electron's excess chemical potential.

\subsection*{Problem 5: the gap that enters the $np$ product}

Let $N_c$ and $N_v$ be the effective densities of states and $p$ the hole density. Find $np$ in equilibrium and compare the narrowing with the Lanyon--Tuft value.

\textbf{Solution.} With Boltzmann statistics and one Fermi level $E_F$,
\begin{align}
E_F&=E_c-w+k_BT\ln(n/N_c),\\
-E_F&=-E_v-w+k_BT\ln(p/N_v).
\end{align}
Adding the two lines eliminates $E_F$:
\begin{equation}
np=N_cN_v\exp\!\left(-\frac{E_g-\Delta}{k_BT}\right),\qquad \Delta=2w=\frac{e^2\kappa}{4\pi\varepsilon}.
\end{equation}
This is the narrowing \eqref{eq:result}. Inserting $\kappa$ shows its scaling:
\begin{equation}
\Delta=\frac{e^3}{4\pi\varepsilon^{3/2}}\left(\frac{n}{k_BT}\right)^{1/2}.
\label{eq:scaling}
\end{equation}
The Lanyon--Tuft value is $\Delta_{\rm LT}=\tfrac34\Delta$. It counts the field energy of one carrier, whereas $\Delta$ counts the free energy of both. In units of $e^2\kappa/(16\pi\varepsilon)$, the field energy contributes $-3$ per carrier and the cloud entropy $+1$. The sum is $-2$ per carrier and $-4$ per pair.

\subsection*{Problem 6: a 4H-SiC drift layer at 600 K}

The neutral part of a drift layer has an electron density of 10¹⁶ cm$^{-3}$, balanced by ionised donors. Model the crystal with an assumed relative permittivity of 10, parabolic bands, and assumed effective densities of states $N_c=N_v$ of 5 × 10¹⁹ cm$^{-3}$ at this temperature. As a further assumption, the bare gap at 600 K is set to the compiled value of 3.26 eV (Deguchi 2016), whose temperature is not stated. Find the narrowing and its effect on $np$, and check the premises that these data can test.

\textbf{Solution.} The thermal energy is $k_BT=$ 51.7 meV, and the screening length is $1/\kappa=$ 53.5 nm. The results for the model layer are:

\begin{center}
\begin{tabular}{ll}
Lowering of each carrier, $w$ & 1.35 meV\\
Pair narrowing, $\Delta=2w$ & 2.69 meV\\
Lanyon--Tuft value, $\Delta_{\rm LT}$ & 2.02 meV\\
Ratio $\Delta/k_BT$ & 0.0521\\
Increase of $np$ due to $\Delta$ & 5.35 per cent
\end{tabular}
\end{center}

\emph{Statistics.} The ratio $n/N_c$ is 2.00 × 10⁻⁴. At the Boltzmann value $\ln(n/N_c)$ of the reduced Fermi energy, the normalised Fermi--Dirac integral of order $1/2$ agrees with $n/N_c$ to within one part in a thousand. The electrons of the model are therefore nondegenerate.

\emph{Holes.} The $np$ formula gives $p=$ 1.09 × 10⁻⁴ cm$^{-3}$. This is less than a millionth of $n$, so $\kappa$ contains the electron density alone.

\emph{Linear response.} For a carrier of charge $\pm e$, the ratio $e|\phi|/k_BT$ equals $(\Delta/k_BT)\,e^{-x}/x$ with $x=\kappa r$. It reaches 1 at $r=$ 2.65 nm and is smaller at every greater distance. The fraction of the linear cloud's charge inside a scaled radius $x$ is
\begin{equation}
\int_0^x t\,e^{-t}\,dt=1-(1+x)e^{-x}.
\end{equation}
At that radius it is 0.12 per cent. More than 99 per cent of the cloud charge thus lies where $e|\phi|<k_BT$.

For other densities and temperatures within the same premises and at the same permittivity, \eqref{eq:scaling} gives
\begin{equation}
\Delta(n,T)=\Delta_0\left(\frac{n}{n_0}\right)^{1/2}\left(\frac{T_0}{T}\right)^{1/2},
\end{equation}
where $\Delta_0$ is the pair narrowing in the table and $n_0$ and $T_0$ are the electron density and temperature of this problem. A fourfold electron density at fixed temperature doubles the narrowing.